# Acoustic-phonon absorption by a monolayer exciton at zero momentum: verification in Python

```python
# Result under test: a zero-momentum monolayer exciton absorbs acoustic phonons
# at the golden-rule rate
#     Gamma = 2 M^2 D^2 / (rho hbar^3) * n(2 M v^2),
# which tends to M D^2 k T / (rho hbar^3 v^2) when k T >> 2 M v^2.
# M: exciton mass; D = D_c - D_v: exciton deformation potential;
# rho: areal mass density; v: sound speed; n: Bose occupation; T: temperature.
# Calculations are in SI units unless a comment says otherwise.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, trapezoid

hbar, kB, eV = const.hbar, const.k, const.e
meV = 1e-3 * eV

# Round model parameters, rough size for monolayer dichalcogenides
m_e, m_h = 0.45 * const.m_e, 0.55 * const.m_e
M = m_e + m_h
v = 4.0e3
rho = 4.5e-6
D_c, D_v = -5.0 * eV, -2.0 * eV
D = D_c - D_v
radius = 1.0e-9
T_main = 20.0
photon_energy = 1.7 * eV
optical_energy = 30 * meV
optical_coupling = 3.0e8 * eV / 1e-2

q0 = 2 * M * v / hbar
E0 = 2 * M * v**2
lam = M * D**2 / (rho * hbar**2 * v**2)


def bose(energy, T):
    return 1 / np.expm1(energy / (kB * T))


def rate_formula(T):
    return 2 * M**2 * D**2 / (rho * hbar**3) * bose(E0, T)


def rate_linear(T):
    return M * D**2 * kB * T / (rho * hbar**3 * v**2)


def dilation_squared(q, total_mass, speed, action):
    """Squared one-phonon amplitude of the dilation."""
    return action * q / (2 * total_mass * speed)


# Phonon amplitude: thermal strain of a harmonic ring (hbar=k=mass=spring=1)
N = 200
ring = 2 * np.eye(N) - np.roll(np.eye(N), 1, 0) - np.roll(np.eye(N), -1, 0)
values, modes = np.linalg.eigh(ring)
freq, modes = np.sqrt(values[1:]), modes[:, 1:]
T_ring = 0.05
covariance = (modes / (2 * freq * np.tanh(freq / (2 * T_ring)))) @ modes.T
q_ring = 2 * np.pi / N
wave = np.exp(-1j * q_ring * np.arange(N)) / N
strain_ring = q_ring**2 * np.real(wave @ covariance @ wave.conj())
strain_formula = dilation_squared(q_ring, N, 1.0, 1.0) * (
    1 + 2 / np.expm1(q_ring / T_ring))
assert abs(strain_ring / strain_formula - 1) < 1e-3


# Finite exciton radius: relative wavefunction proportional to exp(-r/radius)
def form_factor(k):
    return (1 + (k * radius / 2)**2)**-1.5


def coupling_energy(q):
    return D_c * form_factor(m_h * q / M) - D_v * form_factor(m_e * q / M)


q_test = 2e9
r = np.linspace(0, 20 * radius, 4001)
angle = 2 * np.pi * np.arange(64) / 64
x = r[:, None] * np.cos(angle)
shift = (D_c * np.exp(1j * q_test * x * m_h / M)
         - D_v * np.exp(-1j * q_test * x * m_e / M)).mean(axis=1)
density = 2 / (np.pi * radius**2) * np.exp(-2 * r / radius)
direct = trapezoid(2 * np.pi * r * density * shift, r)
assert abs(direct - coupling_energy(q_test)) < 1e-4 * abs(D)


# Golden rule as an explicit sum over the phonon modes of a finite square sheet
def lattice_rates(T, K=0.0, sigma_rel=0.004, step=0.002):
    axis = np.arange(-850, 851) * step * q0
    qx, qy = np.meshgrid(axis, axis)
    q = np.hypot(qx, qy)
    keep = q > 0
    q, qx = q[keep], qx[keep]
    area = (2 * np.pi / (step * q0))**2
    g2 = D**2 * dilation_squared(q, rho * area, v, hbar)
    kinetic = hbar**2 * (q**2 + 2 * K * qx) / (2 * M)
    phonon = hbar * v * q
    n = bose(phonon, T)
    sigma = sigma_rel * E0

    def delta(energy):
        return np.exp(-0.5 * (energy / sigma)**2) / (sigma * np.sqrt(2 * np.pi))

    absorb = 2 * np.pi / hbar * np.sum(g2 * n * delta(kinetic - phonon))
    emit = 2 * np.pi / hbar * np.sum(g2 * (n + 1) * delta(kinetic + phonon))
    return absorb, emit


# The finite energy window leaves an error below one percent, from small q
summed = {T: lattice_rates(T) for T in (1.0, 5.0, 20.0, 100.0, 200.0)}
errors = [abs(summed[T][0] / rate_formula(T) - 1) for T in summed]
assert max(errors) < 0.01

# Emission is only a window artefact and vanishes with the window width
emit_narrow = summed[20.0][1]
emit_wide = lattice_rates(20.0, sigma_rel=0.016)[1]
assert emit_narrow < 0.004 * summed[20.0][0]
assert 3.3 < emit_wide / emit_narrow < 4.7

# High-temperature slope from the explicit sums, and the constant offset
slope_sum = (summed[200.0][0] - summed[100.0][0]) / 100.0
assert abs(slope_sum / rate_linear(1.0) - 1) < 0.005
y = sp.symbols('y', positive=True)
series = sp.series(1 / (sp.exp(y) - 1), y, 0, 2).removeO()
assert sp.simplify(series - (1 / y - sp.Rational(1, 2) + y / 12)) == 0


# Small nonzero exciton wavevector K < q0/2
def momentum_factor(K, T):
    theta = 2 * np.pi * np.arange(400) / 400
    q = q0 - 2 * K * np.cos(theta)
    return np.mean(q * bose(hbar * v * q, T)) / (q0 * bose(E0, T))


K_test = 0.3 * q0
moving = lattice_rates(1.0, K=K_test)[0] / rate_formula(1.0)
assert abs(moving / momentum_factor(K_test, 1.0) - 1) < 0.02
assert momentum_factor(K_test, 1.0) > 1.05
assert abs(momentum_factor(K_test, 200.0) - 1) < 1e-3
K_photon = photon_energy / (hbar * const.c)
assert K_photon < q0 / 2


# Optical width: amplitude decay at half the population rate (rate = 1 here)
def spectrum(detuning):
    return quad(lambda t: np.exp(-t / 2) * np.cos(detuning * t), 0, 80,
                limit=200)[0]


assert abs(spectrum(0.5) / spectrum(0.0) - 0.5) < 1e-6

# Final-state broadening, with energies in units of E0 and wavevectors in q0.
# Estimate only: every final state gets the same Lorentzian width, and crossed
# scattering terms are left out. For widths far above E0 it gives half the
# golden-rule slope, whereas the true width is about 0.9 lambda k T.
log_s = np.linspace(-15, 12, 40001)
s = np.exp(log_s)


def broadened_integral(width, t):
    n = 1 / np.expm1(np.minimum(s / t, 700))

    def lorentz(energy):
        return width / (2 * np.pi) / (energy**2 + width**2 / 4)

    integrand = s**3 * (n * lorentz(s**2 - s) + (n + 1) * lorentz(s**2 + s))
    return trapezoid(integrand, log_s)


def self_consistent_width(strength, t):
    width = strength / np.expm1(1 / t)
    for _ in range(200):
        new = strength * broadened_integral(width, t)
        if abs(new / width - 1) < 1e-9:
            return new
        width = new
    raise AssertionError("width did not converge")


weak = self_consistent_width(1e-3, 5.0) * np.expm1(1 / 5.0) / 1e-3
assert abs(weak - 1) < 0.03
static_ratio = broadened_integral(1e4, 1e6) / 1e6
assert abs(static_ratio - 0.5) < 0.01


# Optical-phonon absorption with a constant coupling
def optical_rate(T):
    omega = optical_energy / hbar
    return (optical_coupling**2 * M / (2 * rho * omega * hbar**2)
            * bose(optical_energy, T))


q_opt = np.sqrt(2 * M * optical_energy) / hbar
dq = q_opt / 400
grid = np.arange(-480, 481) * dq
kinetic = hbar**2 * (grid[:, None]**2 + grid[None, :]**2) / (2 * M)
window = 0.01 * optical_energy
weights = np.exp(-0.5 * ((kinetic - optical_energy) / window)**2)
weights /= window * np.sqrt(2 * np.pi)
g2_opt = (hbar**2 * optical_coupling**2
          / (2 * rho * (2 * np.pi / dq)**2 * optical_energy))
opt_sum = 2 * np.pi / hbar * g2_opt * bose(optical_energy, 300) * weights.sum()
assert abs(opt_sum / optical_rate(300) - 1) < 0.005

# Worked example
gamma = rate_formula(T_main)
linear = rate_linear(T_main)
offset_rate = linear * (1 - M * v**2 / (kB * T_main))
size_factor = (coupling_energy(q0) / D)**2
print("INPUTS (round model values)")
print(f"electron, hole mass: {m_e/const.m_e:.2f}, {m_h/const.m_e:.2f} m0")
print(f"exciton mass M: {M/const.m_e:.2f} m0")
print(f"sound speed v: {v/1e3:.1f} km/s")
print(f"areal density rho: {rho*1e5:.2f} ug/cm2")
print(f"D_c, D_v, D: {D_c/eV:.1f}, {D_v/eV:.1f}, {D/eV:.1f} eV")
print(f"exciton radius a: {radius*1e9:.1f} nm")
print(f"photon energy: {photon_energy/eV:.1f} eV")
print(f"optical phonon: {optical_energy/meV:.0f} meV")
print(f"optical coupling: {optical_coupling/eV*1e-2:.1e} eV/cm")
print("SCALES")
print(f"absorbed wavevector q0: {q0*1e-9:.4f} 1/nm")
print(f"absorbed energy 2Mv^2: {E0/meV:.4f} meV")
print(f"2Mv^2/k: {E0/kB:.3f} K")
print(f"coupling lambda: {lam:.4f} (no unit)")
print(f"2Mv^2/(lambda k): {E0/(lam*kB):.2f} K")
print(f"RESULTS AT {T_main:.0f} K")
print(f"kT: {kB*T_main/meV:.4f} meV")
print(f"occupation n: {bose(E0, T_main):.4f}")
print(f"prefactor 2M^2D^2/(rho hbar^3): {gamma/bose(E0, T_main)*1e-12:.5f} 1/ps")
print(f"rate Gamma: {gamma*1e-12:.4f} 1/ps")
print(f"lifetime 1/Gamma: {1e12/gamma:.3f} ps")
print(f"width hbar*Gamma: {hbar*gamma/meV:.4f} meV")
print(f"linear-law rate: {linear*1e-12:.4f} 1/ps")
print(f"linear law with offset: {offset_rate*1e-12:.4f} 1/ps")
print(f"explicit mode sum: {summed[20.0][0]*1e-12:.4f} 1/ps")
print(f"width slope: {hbar*rate_linear(1.0)/eV*1e6:.2f} ueV/K")
print("TABLE: T(K), n, width, linear width, broadened estimate (too low at high T), optical (meV)")
for T in (1, 2, 5, 10, 20, 50, 100, 300):
    broad = self_consistent_width(lam, kB * T / E0) * E0
    print(f"{T:4d} {bose(E0, T):9.4f} {hbar*rate_formula(T)/meV:8.4f} "
          f"{hbar*rate_linear(T)/meV:8.4f} {broad/meV:8.4f} "
          f"{hbar*optical_rate(T)/meV:.2e}")
print("NEGLECTED EFFECTS AND CHECKS")
print(f"finite radius, change of rate: {100*(size_factor-1):.3f} %")
print(f"photon wavevector: {K_photon*1e-9:.5f} 1/nm")
print(f"its change of rate at 20 K: {100*(momentum_factor(K_photon, 20)-1):.4f} %")
print(f"width/(2Mv^2) at 20 K: {hbar*gamma/E0:.3f}")
print(f"strong-broadening slope ratio, constant-width ansatz only: {static_ratio:.4f}")
print(f"largest mode-sum error: {100*max(errors):.2f} %")
print(f"emission/absorption in sum, 20 K: {emit_narrow/summed[20.0][0]:.5f}")
print(f"same, window 4 times wider: {emit_wide/summed[20.0][0]:.5f}")
print("checks complete")
```

Printed output:

```
INPUTS (round model values)
electron, hole mass: 0.45, 0.55 m0
exciton mass M: 1.00 m0
sound speed v: 4.0 km/s
areal density rho: 0.45 ug/cm2
D_c, D_v, D: -5.0, -2.0, -3.0 eV
exciton radius a: 1.0 nm
photon energy: 1.7 eV
optical phonon: 30 meV
optical coupling: 3.0e+08 eV/cm
SCALES
absorbed wavevector q0: 0.0691 1/nm
absorbed energy 2Mv^2: 0.1819 meV
2Mv^2/k: 2.111 K
coupling lambda: 0.2628 (no unit)
2Mv^2/(lambda k): 8.03 K
RESULTS AT 20 K
kT: 1.7235 meV
occupation n: 8.9815
prefactor 2M^2D^2/(rho hbar^3): 0.07265 1/ps
rate Gamma: 0.6525 1/ps
lifetime 1/Gamma: 1.533 ps
width hbar*Gamma: 0.4295 meV
linear-law rate: 0.6882 1/ps
linear law with offset: 0.6519 1/ps
explicit mode sum: 0.6536 1/ps
width slope: 22.65 ueV/K
TABLE: T(K), n, width, linear width, broadened estimate (too low at high T), optical (meV)
   1    0.1378   0.0066   0.0226   0.0078 1.95e-151
   2    0.5337   0.0255   0.0453   0.0297 7.69e-76
   5    1.9033   0.0910   0.1132   0.0896 1.75e-30
  10    4.2539   0.2034   0.2265   0.1665 2.31e-15
  20    8.9815   0.4295   0.4530   0.2970 8.37e-08
  50   23.1853   1.1087   1.1324   0.6533 2.88e-03
 100   46.8653   2.2410   2.2649   1.2273 9.64e-02
 300  141.5913   6.7707   6.7946   3.4986 1.39e+00
NEGLECTED EFFECTS AND CHECKS
finite radius, change of rate: -0.132 %
photon wavevector: 0.00862 1/nm
its change of rate at 20 K: 0.0030 %
width/(2Mv^2) at 20 K: 2.361
strong-broadening slope ratio, constant-width ansatz only: 0.5000
largest mode-sum error: 0.54 %
emission/absorption in sum, 20 K: 0.00159
same, window 4 times wider: 0.00634
checks complete
```
